# The one-electron Hubbard dimer: which lines belong in the T-matrix?

A Hubbard dimer holds one electron, of spin ↑. Its Hamiltonian, with $\hbar=1$, is

$$H=H_0+V,\qquad H_0=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right),\qquad V=U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},$$

with $t>0$ and $U$ any real number. The orbitals $b=(1,1)/\sqrt2$ and $a=(1,-1)/\sqrt2$ have energies $\varepsilon_b=-t$ and $\varepsilon_a=+t$. The particle-particle T-matrix sums the repeated scattering of an ↑ and a ↓ electron. It needs internal Green functions, and two candidates are the non-interacting $G^0$ and the Hartree-Fock $G^{HF}$. The problem is to find the exact Green function and to decide which candidate, if either, reproduces it.

## (a) The reference state and the ↑ electron

**Show that the reference state does not depend on $U$. Find the Hartree-Fock levels and the exact $G_\uparrow$.**

The reference is $|b{\uparrow}\rangle=b^\dagger_\uparrow|0\rangle$. Without a ↓ electron $V$ gives zero, so this is an eigenstate of $H$ with energy $E_0=-t$ for every $U$, and the lowest one with $N_\uparrow=1$, $N_\downarrow=0$.

Both $N_\uparrow$ and $N_\downarrow$ are conserved, so each spin may have its own chemical potential without any change of the eigenstates. Take $\mu_\uparrow$ between $-t$ and $t$, and $\mu_\downarrow$ low enough that every state with a ↓ electron lies above the reference. Then $|b{\uparrow}\rangle$ is the non-degenerate ground state of $H-\sum_\sigma\mu_\sigma N_\sigma$ with and without $V$, and the usual time-ordered diagrams apply. Energies $\omega$ are still measured from zero, not from $\mu_\sigma$.

In spin-polarised Hartree-Fock each spin feels $U$ times the density of the other. Here $\langle n_{i\uparrow}\rangle=1/2$ and $\langle n_{i\downarrow}\rangle=0$. The ↑ levels stay at $\mp t$, and the empty ↓ levels move to $\mp t+U/2$.

Removing the ↑ electron leaves the vacuum; adding a second one gives a state with no ↓ electron. $V$ vanishes in both, so $G_\uparrow=G^0_\uparrow$:

$$G_{\uparrow b}(\omega)=\frac1{\omega+t-i\eta},\qquad G_{\uparrow a}(\omega)=\frac1{\omega-t+i\eta},\qquad \eta\to0^+.$$

The filled level has its pole above the real axis, the empty one below.

## (b) The ↓ electron as a two-body problem

**Find the exact self-energy of the ↓ electron.**

There is no ↓ electron to remove, so $G_\downarrow$ has an addition part alone. For orbital $k$,

$$G_{\downarrow k}(\omega)=\langle b{\uparrow}k{\downarrow}|\,(\omega+E_0-H)^{-1}|b{\uparrow}k{\downarrow}\rangle .$$

This is a resolvent in the space of one ↑ and one ↓ electron, which has four states. The interaction acts when both are on one site:

$$\langle k{\uparrow}l{\downarrow}|V|k'{\uparrow}l'{\downarrow}\rangle=U\sum_i k_i\,l_i\,k'_i\,l'_i .$$

Each product has magnitude $1/4$. If $a$ occurs an even number of times, the two sites add to $U/2$; otherwise they cancel. The four states therefore split into two pairs:

$$H_{\rm even}=\begin{pmatrix}-2t+U/2&U/2\\U/2&2t+U/2\end{pmatrix},\qquad H_{\rm odd}=\begin{pmatrix}U/2&U/2\\U/2&U/2\end{pmatrix}.$$

The even basis is $b{\uparrow}b{\downarrow},\,a{\uparrow}a{\downarrow}$ and the odd basis is $b{\uparrow}a{\downarrow},\,a{\uparrow}b{\downarrow}$. In each, the first state has the ↑ electron still in $b$.

For a matrix with diagonal $A,D$ and off-diagonal element $v$, the first diagonal element of the resolvent is

$$\left[(z-H)^{-1}\right]_{11}=\frac{z-D}{(z-A)(z-D)-v^2}=\frac1{z-A-v^2/(z-D)} .$$

Insert $z=\omega+E_0=\omega-t$ and $v=U/2$. The even block has $z-A=\omega+t-U/2$ and $z-D=\omega-3t-U/2$; the odd block has $z-A=z-D=\omega-t-U/2$. Comparison with $G_{\downarrow k}=1/(\omega-\varepsilon_k-\Sigma_k)$ gives

$$\Sigma_b=\frac U2+\frac{U^2/4}{\omega-3t-U/2},\qquad \Sigma_a=\frac U2+\frac{U^2/4}{\omega-t-U/2}.$$

Here $\Sigma$ is measured from $G^0$ and contains the Hartree term $U/2$. The second term describes an excursion: the ↓ electron lifts the ↑ electron from $b$ to $a$, and later the ↑ electron returns.

## (c) Exact addition energies

**Find the poles and weights of $G_\downarrow$, and their limits.**

Put $x=\omega-t-U/2$ and $c=\sqrt{16t^2+U^2}$. For the bonding orbital,

$$G_{\downarrow b}=\frac{x-2t}{(x+2t)(x-2t)-U^2/4}=\frac{x-2t}{(x-c/2)(x+c/2)} .$$

The residue at $x=-c/2$ is $(-c/2-2t)/(-c)$, and at $x=c/2$ it is $(c/2-2t)/c$. Thus

$$\omega_\mp=t+\frac{U\mp c}2,\qquad Z_\mp=\frac12\left(1\pm\frac{4t}c\right),$$

the upper signs belonging together. For the antibonding orbital $G_{\downarrow a}=x/(x^2-U^2/4)$, so the poles are $\omega=t$ and $\omega=t+U$, each with weight $1/2$.

The pole at $\omega=t$ is a triplet. Its state, $(|b{\uparrow}a{\downarrow}\rangle-|a{\uparrow}b{\downarrow}\rangle)/\sqrt2$, is antisymmetric in space, never puts two electrons on one site, and cannot feel $U$.

For $U\to0$ the upper bonding pole loses its weight and the lower one goes to $-t$. For $U\gg t$, $c\simeq U+8t^2/U$, so $\omega_-\simeq t-4t^2/U$: the electrons avoid each other, and the lowest addition energy stays finite. For strong attraction, $U<0$ and $|U|\gg t$, $\omega_-\simeq t-|U|-4t^2/|U|$, the energy of a bound pair less $E_0$.

## (d) The T-matrix on non-interacting lines

**Evaluate the T-matrix self-energy with $G^0$ in all internal lines.**

The pair propagator is $-i$ times the time-ordered average of a pair created on site $j$ and destroyed on site $i$. For independent electrons this average is $(iG_\uparrow)(iG_\downarrow)$, and $-i\cdot i\cdot i=i$. In frequency,

$$\Pi_{ij}(\Omega)=i\int\frac{d\omega'}{2\pi}\,G^0_{\uparrow ij}(\omega')\,G^0_{\downarrow ij}(\Omega-\omega') .$$

The ↓ factor for level $l$ is

$$\frac1{\Omega-\omega'-\varepsilon_l+i\eta}=-\frac1{\omega'-(\Omega-\varepsilon_l+i\eta)},$$

with its pole in the upper half-plane. If the ↑ electron is in $b$, its pole is there too; closing the contour below gives zero. This is Pauli blocking: an ↑ electron cannot be added to the filled $b$. If it is in $a$, its pole is below. Closing above gives $i\cdot\frac1{2\pi}\cdot2\pi i\cdot(-1)=1$ times $1/(\Omega-t-\varepsilon_l+i\eta)$. Hence

$$\Pi_{ij}(\Omega)=\sum_{l=a,b}\frac{a_il_i\,a_jl_j}{\Omega-t-\varepsilon_l+i\eta}.$$

Since $a_ia_i=b_i/\sqrt2$ and $a_ib_i=a_i/\sqrt2$, the vectors $b$ and $a$ diagonalise $\Pi$, with eigenvalues

$$\Pi_+=\frac1{2(\Omega-2t)},\qquad \Pi_-=\frac1{2\Omega}.$$

Repeated contact scattering gives $T=U+U\Pi T$, so $T=U/(1-U\Pi)$ for each eigenvalue. With $\Pi=1/(2y)$,

$$T=\frac{Uy}{y-U/2}=U+\frac{U^2/2}{y-U/2},$$

where $y=\Omega-2t$ for $T_+$ and $y=\Omega$ for $T_-$.

To obtain the self-energy, the ↑ line is closed:

$$\Sigma_{\downarrow ij}(\omega)=-i\int\frac{d\Omega}{2\pi}\,T_{ij}(\Omega)\,G^0_{\uparrow ji}(\Omega-\omega)\,e^{i\Omega0^+}.$$

The sign is fixed by first order, where it must give $U\langle n_{i\uparrow}\rangle$. It is the same in higher orders because the ↑ lines of each ladder form one closed loop.

The convergence factor closes the contour above. The poles of $T$ lie below the axis, as does that of $G_{\uparrow a}$. What remains is the $b$ hole at $\Omega=\omega-t+i\eta$, with factor $-i\cdot\frac1{2\pi}\cdot2\pi i=1$. As $b_ib_j=1/2$ for all $i,j$,

$$\Sigma_{\downarrow ij}(\omega)=\tfrac12T_{ij}(\omega-t).$$

The eigenvalues are

$$\tfrac12T_+(\omega-t)=\frac U2+\frac{U^2/4}{\omega-3t-U/2},\qquad
\tfrac12T_-(\omega-t)=\frac U2+\frac{U^2/4}{\omega-t-U/2},$$

which are the exact $\Sigma_b$ and $\Sigma_a$ of (b), for every $U$.

For the ↑ electron the closing line is $G^0_\downarrow$. It has no hole, all poles lie below the axis, and $\Sigma_\uparrow=0$, in agreement with (a). Non-interacting lines thus reproduce the whole Green function.

## (e) Why it works, without using parity

**Show that the agreement survives when the two sites have different energies.**

Let $h$ be the one-electron Hamiltonian, $\phi$ its lowest orbital, taken real, and $\varepsilon_0$ its energy. In the space of one ↑ and one ↓ electron let $P$ project on states with the ↑ electron in $\phi$, and let $Q=1-P$. Since $\phi$ is an eigenorbital, $H_0$ does not connect $P$ with $Q$. Elimination of $Q$ at $z=\omega+\varepsilon_0$ gives

$$P(z-H)^{-1}P=\left[P\left(z-H_0-V-VQ\frac1{z-QHQ}QV\right)P\right]^{-1},$$

where the outer inverse is taken within $P$. There $z-H_0$ equals $\omega-h$ acting on the ↓ electron, because $\varepsilon_0$ cancels. The rest is the self-energy, $\Sigma=P\,\mathcal T P$, with

$$\mathcal T=V+VQ\frac1{z-QHQ}QV=V+Vg_Q\mathcal T,\qquad g_Q=Q\frac1{z-H_0}Q .$$

The second equality follows by expanding the resolvent in powers of $QVQ$. Now $V$ acts on doubly occupied sites alone, so $\mathcal T$ reduces to a matrix $T_{ij}$ between them, and $g_Q$ reduces to $\Pi_{ij}$, the free propagation of a pair whose ↑ member is outside $\phi$. Therefore

$$\Sigma_{\downarrow ij}(\omega)=\phi_i\,T_{ij}(\omega+\varepsilon_0)\,\phi_j ,$$

which is the ladder closed with the $\phi$ hole.

This is the sense in which addition is a two-body problem. The ladder sums all scattering within $Q$. The Pauli-blocked returns to $\phi$ are not lost: Dyson's equation, which repeats $\Sigma$, supplies them.

The argument needs a reference that is the same eigenstate with and without $V$, and an added electron with one partner. For the ground state with one ↑ and one ↓ electron in the dimer the first condition already fails, since $H_{\rm even}$ couples $b{\uparrow}b{\downarrow}$ to $a{\uparrow}a{\downarrow}$.

## (f) The T-matrix on Hartree-Fock lines

**Return to equal sites and repeat (d) with $G^{HF}$ in the internal lines. Is the result still exact?**

The ↑ lines are unchanged. Each ↓ level rises by $U/2$, so $y$ in (d) becomes $y-U/2$. The self-energy, still measured from $G^0$ with the Hartree term counted once, is

$$\Sigma^{HF}_b=\frac U2+\frac{U^2/4}{\omega-3t-U},\qquad \Sigma^{HF}_a=\frac U2+\frac{U^2/4}{\omega-t-U},$$

where the superscript denotes the choice of lines. This is not exact for $U\ne0$. The bonding error is

$$\Sigma^{HF}_b-\Sigma_b=\frac{U^2}4\cdot\frac{U/2}{(\omega-3t-U)(\omega-3t-U/2)}\simeq\frac{U^3}{8(\omega-3t)^2},$$

the last form holding for $|U|\ll|\omega-3t|$. First and second order are right; third order is wrong.

The new poles follow from $\omega-\varepsilon_k-\Sigma^{HF}_k=0$. With $u=\omega-t$,

$$b:\ (u+2t-\tfrac U2)(u-2t-U)=\tfrac{U^2}4,\qquad a:\ (u-\tfrac U2)(u-U)=\tfrac{U^2}4 .$$

A product $(u-p)(u-q)=v^2$ has roots $u=\frac{p+q}2\pm\sqrt{\left(\frac{q-p}2\right)^2+v^2}$, so

$$\omega_b=t+\frac{3U}4\pm\sqrt{\left(2t+\frac U4\right)^2+\frac{U^2}4},\qquad \omega_a=t+\frac{3\pm\sqrt5}4\,U .$$

For $U>0$ the lower antibonding pole should be the triplet at $t$. It has acquired a shift $\frac{3-\sqrt5}4U\simeq0.191\,U$, though a triplet cannot feel $U$. For $U\gg t$ the lower bonding pole grows at the same rate, whereas the exact one tends to $t$.

## (g) The origin of the error

**Identify the missing process.**

In the intermediate state $a{\uparrow}l{\downarrow}$ the true repulsion is $U/2$, by the matrix elements of (b). With Hartree-Fock lines the ladder supplies this $U/2$, but the ↓ level already contains another $U/2$, the mean field of an electron in $b$. That electron has left $b$; it is the one now in $a$. It is counted twice.

In diagrams, the interaction left over after Hartree-Fock is $V_{\rm res}=U\sum_i(n_{i\uparrow}-\frac12)n_{i\downarrow}$. Written in orbitals,

$$n_{i\uparrow}-\tfrac12=\tfrac12\left(a^\dagger_\uparrow a_\uparrow-b_\uparrow b^\dagger_\uparrow\right)\pm\tfrac12\left(a^\dagger_\uparrow b_\uparrow+b^\dagger_\uparrow a_\uparrow\right),$$

with $+$ on site 1 and $-$ on site 2. This uses $b^\dagger_\uparrow b_\uparrow-1=-b_\uparrow b^\dagger_\uparrow$. The second bracket moves the ↑ electron between $b$ and $a$ and gives the off-diagonal elements $U/2$ of (b). The first bracket holds two pieces. The piece $a^\dagger_\uparrow a_\uparrow$ is the repulsion $+U/2$ between the ↓ electron and the electron in $a$, which the ladder keeps. The piece $-b_\uparrow b^\dagger_\uparrow$ is an attraction $-U/2$ between the ↓ electron and the hole in $b$, which the ladder omits. In $a{\uparrow}l{\downarrow}$ they cancel, and the mean field $U/2$ alone gives the right energy.

One may therefore omit both the mean field and the hole attraction, which is the ladder on $G^0$, or keep both. Hartree-Fock lines in a particle-particle ladder keep one without the other. $G^{HF}$ may still start Dyson's equation,

$$G_\downarrow^{-1}=(G_\downarrow^{HF})^{-1}-\left(\Sigma-\tfrac U2\right),$$

provided $\Sigma$ is computed from a ladder on $G^0$.

## (h) Numbers

**Compare the descriptions for $t=1$ and $U=4$, and follow the lowest poles with $U$. Energies are in units of $t$.**

Here $c=\sqrt{16+16}=5.657$. The exact bonding poles are $1+(4\mp5.657)/2=0.172$ and $5.828$, with weights $\frac12(1\pm4/5.657)=0.854$ and $0.146$. On Hartree-Fock lines they are $4\mp\sqrt{9+4}=0.394$ and $7.606$, with weights $0.916$ and $0.084$. Hartree-Fock itself has one pole, at $-1+2=1$.

The exact antibonding poles are $1$ and $5$, with equal weights. On Hartree-Fock lines they become $1.764$ and $6.236$, with weights $0.724$ and $0.276$; Hartree-Fock has one pole at $3$. The faulty ladder improves on Hartree-Fock for the lowest pole of each orbital, but it puts the upper bonding pole $1.78$ too high.

The mean energy does not reveal the fault. For the bonding orbital the exact mean is $0.854\times0.172+0.146\times5.828\simeq1.00$, and on Hartree-Fock lines it is $0.916\times0.394+0.084\times7.606\simeq1.00$. At large $\omega$, $G_{\downarrow k}\simeq1/\omega+(\varepsilon_k+U/2)/\omega^2$ in both cases, so both means equal the Hartree-Fock level.

At the complex frequency $\omega=-2+0.7i$ the exact bonding self-energy is

$$\Sigma_b=2+\frac4{-7+0.7i}=1.434-0.057i,$$

while Hartree-Fock lines give $2+4/(-9+0.7i)=1.558-0.034i$. For the antibonding orbital the values are $1.215-0.110i$ and $1.434-0.057i$. The last number equals the exact bonding value. This is an accident of $U=4t$, for which $t+U=3t+U/2$ and the two denominators coincide.

The lowest pole of each orbital moves as follows.

| $U$ | $b$, exact | $b$, HF lines | $a$, exact | $a$, HF lines |
|---|---|---|---|---|
| 1 | −0.562 | −0.555 | 1.000 | 1.191 |
| 4 | 0.172 | 0.394 | 1.000 | 1.764 |
| 20 | 0.802 | 3.793 | 1.000 | 4.820 |

At $U=1$ the bonding pole is wrong by $0.007$, but the triplet by $0.191$. The third-order formula gives the leading term of the first figure: at the unperturbed pole $\omega=-1$ it is $U^3/(8\times16)\simeq0.008$, against the actual $0.0067$, and higher orders make up the difference. It cannot be carried over to the triplet. There the intermediate state $a{\uparrow}b{\downarrow}$ has the same unperturbed energy as $b{\uparrow}a{\downarrow}$, so near the poles $\omega-t$ is at most of order $U$. The expansion of $\Sigma_a$ in powers of $U$ is a geometric series in $U/[2(\omega-t)]$, which diverges for $|\omega-t|<|U|/2$, the region that contains the triplet pole. The antibonding pole equations involve only $\omega-t$ and $U$, so the error is linear in $U$. It vanishes as $U\to0$, but it stays $0.191$ of the exact splitting $U$, and the weights stay $0.724$ and $0.276$ instead of $1/2$ for every $U>0$. In this sense a weak interaction does not make the choice of lines harmless for every pole.
